# Why defects under a metal must be denser to pin bands: test program

```python
"""Charge needed to pin a Fermi level: free surface versus defects under metal.

Result under test: a defect plane needs N = V/(K*arm) charged defects to shift
the bands by V, where K = q/permittivity and arm is the mean distance to the
balancing charge: about half the depletion width at a free surface, but only
the defect depth under a metal. The metal demand adds to the depletion demand.
Internal units: nm, volts (energies in eV), densities in nm^-3 and nm^-2.
One nm^-2 is 1e14 cm^-2; one nm^-3 is 1e21 cm^-3.
Barrier = conduction edge at the defect plane minus the Fermi energy.
Acceptor defects: neutral when empty, negative when filled.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

EPS_R, MASS, TEMP = 13.0, 0.07, 300.0
DONORS, LEVEL, DEPTH = 1e-4, 0.8, 0.5
K = sc.e / (sc.epsilon_0 * EPS_R) * 1e9
KT = sc.k * TEMP / sc.e
SHEET = 1e14


def band_states(temp):
    return 2 * (2 * np.pi * MASS * sc.m_e * sc.k * temp / sc.h**2)**1.5 * 1e-27


def bulk_edge(temp):
    return sc.k * temp / sc.e * np.log(band_states(temp) / DONORS)


ZETA = bulk_edge(TEMP)
BEND = LEVEL - ZETA


def depletion(bend, donors=DONORS, kt=KT):
    """Depletion charge per area from the first integral of Poisson's equation."""
    drive = bend - kt * (1 - np.exp(-bend / kt))
    return np.sqrt(2 * donors / K * max(drive, 0.0))


def thermal_filling(barrier):
    return 1 / (1 + np.exp((barrier - LEVEL) / KT))


def balanced_barrier(defects, bare=None, filling=thermal_filling):
    """Barrier from the algebraic charge balance; bare=None is a free surface."""
    def excess(b):
        image = 0.0 if bare is None else (b - bare) / (K * DEPTH)
        return defects * filling(b) - depletion(b - ZETA) - image
    return brentq(excess, ZETA, 2.0, xtol=1e-13)


def poisson_barrier(defects, bare=None):
    """Nonlinear finite-difference solution with mobile electrons throughout."""
    x = np.linspace(0, 300, 1501)
    s = 0
    if bare is not None:
        x = np.concatenate([np.linspace(0, DEPTH, 6)[:-1], DEPTH + x])
        s = 5
    h = np.diff(x)
    vol = np.zeros(x.size)
    vol[:-1] += h / 2
    vol[1:] += h / 2
    u = np.zeros(x.size)
    if bare is not None:
        u[0] = bare - ZETA
    for _ in range(3000):
        electrons = np.exp(-u / KT)
        f = thermal_filling(ZETA + u[s])
        flux = np.diff(u) / h
        res = -K * DONORS * (1 - electrons) * vol
        res[:-1] += flux
        res[1:] -= flux
        res[s] += K * defects * f
        ab = np.zeros((3, x.size))
        ab[0, 1:] = 1 / h
        ab[2, :-1] = 1 / h
        ab[1] = -K * DONORS * electrons * vol / KT
        ab[1, :-1] -= 1 / h
        ab[1, 1:] -= 1 / h
        ab[1, s] -= K * defects * f * (1 - f) / KT
        res[-1], ab[1, -1], ab[2, -2] = 0, 1, 0
        if bare is not None:
            res[0], ab[1, 0], ab[0, 1] = 0, 1, 0
        step = solve_banded((1, 1), ab, -res)
        biggest = np.max(np.abs(step))
        u += step * min(1.0, KT / max(biggest, 1e-300))
        if biggest < 1e-10:
            charge = DONORS * (1 - np.exp(-u / KT)) * vol
            centroid = np.sum(charge * (x - x[s])) / np.sum(charge)
            return ZETA + u[s], centroid
    raise AssertionError("Poisson iteration did not converge")


# Charged defects needed to bring the level to the Fermi energy,
# with the defect charge taken as a uniform sheet.
free_need = depletion(BEND)
image_need = BEND / (K * DEPTH)
metal_need = free_need + image_need

# At twice the charged density the level must be half full at the Fermi energy.
free_check, centroid = poisson_barrier(2 * free_need)
metal_check, _ = poisson_barrier(2 * metal_need, ZETA)
assert abs(free_check - LEVEL) < 1e-3
assert abs(metal_check - LEVEL) < 1e-3
width = np.sqrt(2 * BEND / (K * DONORS))
# The thermal tail moves the centroid by about kT/(2V), near two per cent.
assert abs(centroid / (width / 2) - 1) < 0.03
assert abs(image_need / free_need / (centroid / DEPTH) - 1) < 0.005

# Barriers over the whole range of defect density, by both roads.
densities = np.array([1e11, 3e11, 1e12, 3e12, 1e13, 3e13, 1e14, 3e14]) / SHEET
table = []
for n in densities:
    free_b = poisson_barrier(n)[0]
    metal_b = poisson_barrier(n, ZETA)[0]
    assert abs(free_b - balanced_barrier(n)) < 1e-3
    assert abs(metal_b - balanced_barrier(n, ZETA)) < 1e-3
    table.append((n, free_b, metal_b))
assert table[2][1] - ZETA > 0.8 * BEND
assert table[2][2] - ZETA < 0.02

# Shift below the defect plane from discrete charges and their images.
# At a defect's own site the other charges give only about half of it,
# so an ordered lattice needs more defects than the uniform sheet.
# The finite radius loses about height/radius = 0.5 per cent.
site = np.arange(-600, 601)
gx, gy = np.meshgrid(site - 0.3, site - 0.2)
r2 = gx**2 + gy**2
r2 = r2[r2 < 600**2]
height = 3.0
lattice_shift = K / (4 * np.pi) * np.sum(
    1 / np.sqrt(r2 + (height - DEPTH)**2) - 1 / np.sqrt(r2 + (height + DEPTH)**2))
sheet_shift = K * DEPTH
assert abs(lattice_shift / sheet_shift - 1) < 0.01


def half_full_bare(n):
    return LEVEL - K * DEPTH * (n / 2 - free_need)


def slope_formula(n, barrier):
    f = thermal_filling(barrier)
    bend = barrier - ZETA
    c_metal = 1 / (K * DEPTH)
    c_dep = DONORS * (1 - np.exp(-bend / KT)) / (K * depletion(bend))
    return c_metal / (c_metal + c_dep + n * f * (1 - f) / KT)


dv = 1e-3
slopes, mean_slopes = [], []
for n in (0.01, 0.1, 1.0):
    b0 = half_full_bare(n)
    numeric = (poisson_barrier(n, b0 + dv)[0] - poisson_barrier(n, b0 - dv)[0]) / (2 * dv)
    slopes.append(slope_formula(n, LEVEL))
    assert abs(numeric - slopes[-1]) < 0.005
    mean_slopes.append((poisson_barrier(n, 0.7)[0] - poisson_barrier(n, 0.1)[0]) / 0.6)

# Finite metal screening and a plane of metal-induced gap states.
METAL_DENSITY = 6e28
fermi = sc.hbar**2 * (3 * np.pi**2 * METAL_DENSITY)**(2 / 3) / (2 * sc.m_e)
screen = np.sqrt(2 * sc.epsilon_0 * fermi / (3 * METAL_DENSITY * sc.e**2)) * 1e9
GAP_STATES, GAP_DEPTH = 3.0, 0.2


def lever_arm(screening, states):
    inner = EPS_R * screening + GAP_DEPTH
    return DEPTH - GAP_DEPTH + inner / (1 + K * states * inner)


def linear_arm(screening, states):
    """Lever arm from a discretized metal, dielectric layer and state plane."""
    metal = np.linspace(-15 * screening, 0, 601)[:-1]
    x = np.concatenate([metal, np.linspace(0, DEPTH, 51)])
    h = np.diff(x)
    in_metal = np.arange(h.size) < metal.size
    link = np.where(in_metal, 1 / EPS_R, 1.0) / h
    store = np.where(in_metal, h / (2 * EPS_R * screening**2), 0.0)
    diag = np.zeros(x.size)
    diag[:-1] += link + store
    diag[1:] += link + store
    diag[metal.size + 20] += K * states
    matrix = np.diag(diag) - np.diag(link, 1) - np.diag(link, -1)
    matrix[0] = 0
    matrix[0, 0] = 1
    source = np.zeros(x.size)
    source[-1] = K
    return np.linalg.solve(matrix, source)[-1] / K


for states in (0.0, GAP_STATES):
    assert abs(linear_arm(screen, states) / lever_arm(screen, states) - 1) < 2e-3
need_screen = free_need + BEND / (K * lever_arm(screen, 0.0))
need_gap = free_need + BEND / (K * lever_arm(0.0, GAP_STATES))
need_both = free_need + BEND / (K * lever_arm(screen, GAP_STATES))
LOCAL_EPS = 6.0
need_local = free_need + image_need * LOCAL_EPS / EPS_R

# A level broadened by its coupling to the metal (half width, Lorentzian);
# thermal smearing is left out.
HALF_WIDTH = 0.1


def broad_filling(barrier):
    return 0.5 + np.arctan((LEVEL - barrier) / HALF_WIDTH) / np.pi


b0 = half_full_bare(1.0)
broad_slope = (balanced_barrier(1.0, b0 + dv, broad_filling)
               - balanced_barrier(1.0, b0 - dv, broad_filling)) / (2 * dv)


def random_rms(density, near, far, strength):
    """Potential spread for randomly placed charges with one image each."""
    def integrand(r):
        v = 1 / np.sqrt(r * r + near**2) - 1 / np.sqrt(r * r + far**2)
        return 2 * np.pi * r * v * v
    return strength * np.sqrt(density * quad(integrand, 0, np.inf, limit=200)[0])


rms_metal = random_rms(metal_need, 2 - DEPTH, 2 + DEPTH, K / (4 * np.pi))
rms_free = random_rms(free_need, 10.0, 2 * width - 10.0,
                      K * EPS_R / (EPS_R + 1) / (2 * np.pi))
rng = np.random.default_rng(7)
samples = []
for _ in range(3000):
    count = rng.poisson(metal_need * np.pi * 30**2)
    q2 = 30**2 * rng.random(count)
    samples.append(K / (4 * np.pi) * np.sum(
        1 / np.sqrt(q2 + (2 - DEPTH)**2) - 1 / np.sqrt(q2 + (2 + DEPTH)**2)))
# The sampling error of a spread from 3000 draws is between one and two per cent.
assert abs(np.std(samples) / rms_metal - 1) < 0.08

# Fields, image-force lowering and tunnelling through the depletion barrier.
peak_field = K * free_need
distance = np.linspace(0.05, 20, 200001)
lowering = np.min(peak_field * distance + K / (16 * np.pi * distance))
tunnel_energy = sc.hbar / 2 * np.sqrt(
    DONORS * 1e27 / (MASS * sc.m_e * EPS_R * sc.epsilon_0))
decay = np.sqrt(2 * MASS * sc.m_e * sc.e) / sc.hbar * 1e-9
wkb = 2 * decay * quad(lambda z: np.sqrt(BEND) * (1 - z / width), 0, width)[0]
assert abs(wkb * tunnel_energy / BEND - 1) < 1e-6
layer_pass = np.exp(-2 * decay * np.sqrt(LEVEL) * DEPTH)

# Exact carrier statistics and a higher operating temperature.


def filled_fraction(eta):
    # x = t^2 removes the square-root endpoint of the Fermi integral.
    return 4 / np.sqrt(np.pi) * quad(
        lambda t: t * t / (1 + np.exp(t * t - eta)), 0, 12)[0]


eta = brentq(lambda e: filled_fraction(e) - DONORS / band_states(TEMP), -10, 5)
degeneracy_shift = abs(-KT * eta - ZETA)
hot_need = depletion(LEVEL - bulk_edge(400.0), kt=sc.k * 400 / sc.e)

print(f"relative permittivity {EPS_R:.0f}; effective mass {MASS:.2f} m_e")
print(f"temperature {TEMP:.0f} K; kT {KT:.4f} eV")
print(f"donor density {DONORS*1e21:.1e} cm^-3")
print(f"level below conduction edge {LEVEL:.2f} eV; defect depth {DEPTH:.1f} nm")
print(f"bulk conduction edge above Fermi energy {ZETA:.3f} eV")
print(f"band shift required {BEND:.3f} eV")
print(f"depletion width {width:.1f} nm; charge centroid {centroid:.1f} nm")
print(f"charged defects needed, free surface {free_need*SHEET:.2e} cm^-2")
print(f"image-charge demand under metal {image_need*SHEET:.2e} cm^-2")
print(f"charged defects needed, under metal {metal_need*SHEET:.2e} cm^-2")
print(f"image demand / free-surface demand {image_need/free_need:.0f}")
for donors in (1e-5, 1e-3):
    print(f"free need, same shift, Boltzmann statistics, donors {donors*1e21:.0e} cm^-3: "
          f"{depletion(BEND, donors)*SHEET:.2e} cm^-2")
print("total defects (cm^-2): free barrier, metal barrier (eV)")
for n, free_b, metal_b in table:
    print(f"  {n*SHEET:.0e}: {free_b:.3f}, {metal_b:.3f}")
print(f"shift below defect plane by 1e14 cm^-2 charges: sheet {sheet_shift:.3f} V, "
      f"lattice sum {lattice_shift:.3f} V")
print("total defects: S at half filling, mean S for bare 0.1-0.7 eV")
for n, s, mean in zip((0.01, 0.1, 1.0), slopes, mean_slopes):
    print(f"  {n*SHEET:.0e} cm^-2: {s:.3f}, {mean:.3f}")
print("Neglected effects; needs are charged defects under metal")
print(f"metal electron density {METAL_DENSITY*1e-6:.0e} cm^-3; "
      f"screening length {screen:.3f} nm")
print(f"need with metal screening {need_screen*SHEET:.2e} cm^-2")
print(f"need with local permittivity {LOCAL_EPS:.0f}: {need_local*SHEET:.2e} cm^-2")
print(f"gap states {GAP_STATES*SHEET:.0e} cm^-2 eV^-1 at {GAP_DEPTH:.1f} nm")
print(f"need with gap states {need_gap*SHEET:.2e} cm^-2")
print(f"need with screening and gap states {need_both*SHEET:.2e} cm^-2")
print(f"S at 1e14 cm^-2 without thermal smearing, level half width {HALF_WIDTH:.1f} eV: {broad_slope:.3f}")
print(f"square-barrier WKB factor from defect to metal {layer_pass:.2f}")
print(f"random-charge spread 2 nm below metal {rms_metal:.3f} V")
print(f"random-defect spread 10 nm below free surface {rms_free:.3f} V")
print(f"field between metal and defects {BEND/DEPTH*10:.1f} MV/cm")
print(f"peak depletion field {peak_field*10:.3f} MV/cm")
print(f"image-force lowering with peak depletion field up to metal {lowering:.3f} eV")
print(f"tunnelling energy E00 {tunnel_energy*1000:.1f} meV")
print(f"carrier-degeneracy shift {degeneracy_shift*1000:.1f} meV")
print(f"free-surface need at 400 K {hot_need*SHEET:.2e} cm^-2")
print("finished without a failed check")
```

Output:

```
relative permittivity 13; effective mass 0.07 m_e
temperature 300 K; kT 0.0259 eV
donor density 1.0e+17 cm^-3
level below conduction edge 0.80 eV; defect depth 0.5 nm
bulk conduction edge above Fermi energy 0.040 eV
band shift required 0.760 eV
depletion width 104.5 nm; charge centroid 53.2 nm
charged defects needed, free surface 1.03e+12 cm^-2
image-charge demand under metal 1.09e+14 cm^-2
charged defects needed, under metal 1.10e+14 cm^-2
image demand / free-surface demand 106
free need, same shift, Boltzmann statistics, donors 1e+16 cm^-3: 3.25e+11 cm^-2
free need, same shift, Boltzmann statistics, donors 1e+18 cm^-3: 3.25e+12 cm^-2
total defects (cm^-2): free barrier, metal barrier (eV)
  1e+11: 0.061, 0.040
  3e+11: 0.127, 0.042
  1e+12: 0.714, 0.046
  3e+12: 0.816, 0.060
  1e+13: 0.855, 0.108
  3e+13: 0.885, 0.245
  1e+14: 0.916, 0.709
  3e+14: 0.944, 0.813
shift below defect plane by 1e14 cm^-2 charges: sheet 0.696 V, lattice sum 0.692 V
total defects: S at half filling, mean S for bare 0.1-0.7 eV
  1e+12 cm^-2: 0.933, 0.992
  1e+13 cm^-2: 0.596, 0.977
  1e+14 cm^-2: 0.129, 0.166
Neglected effects; needs are charged defects under metal
metal electron density 6e+22 cm^-3; screening length 0.059 nm
need with metal screening 4.43e+13 cm^-2
need with local permittivity 6: 5.14e+13 cm^-2
gap states 3e+14 cm^-2 eV^-1 at 0.2 nm
need with gap states 1.35e+14 cm^-2
need with screening and gap states 1.12e+14 cm^-2
S at 1e14 cm^-2 without thermal smearing, level half width 0.1 eV: 0.311
square-barrier WKB factor from defect to metal 0.30
random-charge spread 2 nm below metal 0.074 V
random-defect spread 10 nm below free surface 0.068 V
field between metal and defects 15.2 MV/cm
peak depletion field 0.143 MV/cm
image-force lowering with peak depletion field up to metal 0.040 eV
tunnelling energy E00 6.2 meV
carrier-degeneracy shift 2.0 meV
free-surface need at 400 K 1.00e+12 cm^-2
finished without a failed check
```
